# Reflection at one altered bond between identical tight-binding chains: a program that tests the result

```python
# Result under test: two identical tight-binding chains (hopping -t, spacing a)
# joined by one bond -r*t transmit with probability
#   T = 4 s^2 / ((r - 1/r)^2 + 4 s^2),  s = sin(ka),  E = -2 t cos(ka),
# which is 4 r^2/(1+r^2)^2 at the band centre E = 0 and is unchanged by r -> 1/r.
# rho is the reflection amplitude referred to the last atom of the left chain.
# Energies are in eV; lengths are in angstrom unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal

HOP = 2.0            # t, eV, rough copper-like value
SPACING = 2.5        # a, angstrom, rough copper-like value
GRAIN_NM = 30.0      # grain length, nm
BULK_RHO = 1.7       # rough bulk copper resistivity at room temperature, microohm cm
TEMPERATURE = 378.0  # K, hot operating line
WEAK, STRONG, SAME_PERCENT = 0.8, 1.25, 1.2


def formula_T(energy, r):
    s2 = 1 - (energy / (2 * HOP))**2
    return 4 * s2 / ((r - 1 / r)**2 + 4 * s2)


def scattering_state(energy, bonds, shifts=None):
    """Solve the site equations with a unit wave incident from the left.
    bonds: relative hoppings between successive atoms; leads are uniform."""
    n = len(bonds) + 1
    shifts = np.zeros(n) if shifts is None else np.array(shifts)
    phase = np.exp(1j * np.arccos(-energy / (2 * HOP)))
    off = -HOP * np.array(bonds)
    matrix = (np.diag(shifts - energy) + np.diag(off, 1)
              + np.diag(off, -1)).astype(complex)
    matrix[0, 0] -= HOP * phase
    matrix[-1, -1] -= HOP * phase
    source = np.zeros(n, complex)
    source[0] = HOP * (1 / phase - phase)
    return np.linalg.solve(matrix, source)


def solved_T(energy, bonds, shifts=None):
    return abs(scattering_state(energy, bonds, shifts)[-1])**2


# Transmission, reflection amplitude, flux conservation and r <-> 1/r symmetry
for energy in (-3.3, -1.0, 0.0, 0.7, 2.9):
    ph = np.exp(1j * np.arccos(-energy / (2 * HOP)))
    for r in (0.3, 0.8, 1.0, 1.2, 2.5):
        psi = scattering_state(energy, [1, 1, r, 1])
        # The wave is incident two atoms before the boundary atom.
        rho = (psi[0] - 1) / ph**4
        T = abs(psi[-1])**2
        assert abs(T - formula_T(energy, r)) < 1e-11
        assert abs(rho - (1 - r*r) * ph / (r*r * ph - 1 / ph)) < 1e-11
        assert abs(T + abs(rho)**2 - 1) < 1e-11
        assert abs(T - solved_T(energy, [1 / r])) < 1e-11
for r in (0.3, 0.8, 1.2, 2.5):
    assert abs(solved_T(0.0, [r]) - 4*r*r / (1 + r*r)**2) < 1e-12

# Wave packets in a finite chain (time in units of hbar/t, position in atoms)
n_atoms, width, start, time = 1000, 30.0, 250, 250.0
position = np.arange(n_atoms)
packet = np.exp(-(position - start)**2 / (4 * width**2)
                + 0.5j * np.pi * position)
packet /= np.linalg.norm(packet)
packet_T = {}
for r in (1.0, WEAK, STRONG):
    off = -np.ones(n_atoms - 1)
    off[n_atoms // 2 - 1] *= r
    levels, modes = eigh_tridiagonal(np.zeros(n_atoms), off)
    final = modes @ (np.exp(-1j * levels * time) * (modes.T @ packet))
    density = abs(final)**2
    packet_T[r] = density[n_atoms // 2:].sum()
    # Finite momentum width changes the probability by far less than 1e-3.
    assert abs(packet_T[r] - 4*r*r / (1 + r*r)**2) < 1e-3
    if r == 1.0:
        moved = density @ position - start
        assert abs(moved / time - 2.0) < 2e-3

# Bound states: present only for a strengthened bond
bound = None
for r in (WEAK, STRONG):
    off = -HOP * np.ones(399)
    off[199] *= r
    levels = eigh_tridiagonal(np.zeros(400), off, eigvals_only=True)
    outside = levels[abs(levels) > 2 * HOP]
    if r < 1:
        assert len(outside) == 0
    else:
        assert len(outside) == 2
        assert np.allclose(outside, [-HOP*(r + 1/r), HOP*(r + 1/r)], atol=1e-9)
        bound = outside

# Small changes: R = d^2 - d^3 + higher orders
d = 0.02
R_plus, R_minus = (1 - solved_T(0.0, [1 + x]) for x in (d, -d))
assert abs((R_plus + R_minus) / (2 * d**2) - 1) < 0.01
assert abs((R_plus - R_minus) / (-2 * d**3) - 1) < 0.01

# Inverse relation for a chosen reflection probability
R_target = 0.25
root = np.sqrt(R_target)
r_low = np.sqrt((1 - root) / (1 + root))
r_high = np.sqrt((1 + root) / (1 - root))
for r in (r_low, r_high):
    assert abs(1 - solved_T(0.0, [r]) - R_target) < 1e-12

# Equal site shifts on the two boundary atoms, band centre
shift = 0.5
shifted_T = {}
for r in (WEAK, STRONG):
    u = shift / HOP
    shifted_T[r] = solved_T(0.0, [r], [shift, shift])
    expected = 4*r*r / ((1 + r*r - u*u)**2 + 4*u*u)
    assert abs(shifted_T[r] - expected) < 1e-12

# Two boundaries: at this energy, slightly off the band centre, an average over
# 200 successive grain lengths covers all phases uniformly
energy_avg = 2 * HOP * np.sin(np.pi / 200)
mean_pair = np.mean([solved_T(energy_avg, [WEAK] + [1]*(m - 1) + [WEAK])
                     for m in range(1, 201)])
T_avg = formula_T(energy_avg, WEAK)
assert abs(mean_pair - T_avg / (2 - T_avg)) < 1e-9
assert abs((1/mean_pair - 1) - 2 * (1/T_avg - 1)) < 1e-9
atoms_in_grain = round(GRAIN_NM * 10 / SPACING)
pair_even, pair_odd = (solved_T(0.0, [WEAK] + [1]*(m - 1) + [WEAK])
                       for m in (atoms_in_grain, atoms_in_grain + 1))

# Transverse channels: matrix Green function of a tube of three coupled chains
E_tube = 0.6
eye = np.eye(3)
layer = -HOP * (np.ones((3, 3)) - eye)
z = (E_tube + 1e-6j) * eye
surface, bulk = layer.astype(complex), layer.astype(complex)
alpha = beta = -HOP * eye.astype(complex)
for _ in range(40):
    g = np.linalg.inv(z - bulk)
    ab, ba = alpha @ g @ beta, beta @ g @ alpha
    surface, bulk = surface + ab, bulk + ab + ba
    alpha, beta = alpha @ g @ alpha, beta @ g @ beta
sigma = HOP**2 * np.linalg.inv(z - surface)
gamma = 1j * (sigma - sigma.conj().T)
joint = -WEAK * HOP * eye
G = np.linalg.inv(np.block([[z - layer - sigma, -joint],
                            [-joint, z - layer - sigma]]))
G_cross = G[:3, 3:]
tube_T = np.trace(gamma @ G_cross @ gamma @ G_cross.conj().T).real
channel_E = E_tube - np.linalg.eigvalsh(layer)
open_E = channel_E[abs(channel_E) < 2 * HOP]
assert len(open_E) == 2
# The small imaginary energy limits the agreement.
assert abs(tube_T - formula_T(open_E, WEAK).sum()) < 1e-4

# Half-filled simple cubic crystal: average over transverse wave vectors.
# The cubic resistances assume even filling: electrons arriving at each boundary
# fill all open channels equally.
q = (np.arange(600) + 0.5) * np.pi / 600
E_long = 2 * HOP * (np.cos(q)[:, None] + np.cos(q)[None, :])
is_open = abs(E_long) < 2 * HOP
open_fraction = is_open.mean()
T_per_atom = formula_T(E_long[is_open], WEAK).sum() / E_long.size

# Thermal average with the derivative of the Fermi function
kT = const.k * TEMPERATURE / const.e
E_grid = np.linspace(-25 * kT, 25 * kT, 801)
weight = 1 / np.cosh(E_grid / (2 * kT))**2
weight /= weight.sum()
T_thermal = weight @ np.array([solved_T(E, [WEAK]) for E in E_grid])

# Engineering quantities
velocity = 2 * HOP * const.e * SPACING * const.angstrom / const.hbar
quantum_R = const.h / (2 * const.e**2)
atom_area = (SPACING * const.angstrom)**2


def area_resistance(excess):
    return quantum_R * atom_area * excess * 1e4   # ohm cm^2


# One boundary per grain; the boundary resistances add only if phase memory
# is lost between boundaries.
def added_resistivity(ra):
    return ra / (GRAIN_NM * 1e-7) * 1e6           # microohm cm


T0 = solved_T(0.0, [WEAK])
ra_chain = area_resistance(1 / T0 - 1)
ra_cubic = area_resistance(1 / T_per_atom - 1 / open_fraction)
add_chain, add_cubic = added_resistivity(ra_chain), added_resistivity(ra_cubic)

print(f"hopping t = {HOP:.1f} eV; spacing a = {SPACING:.1f} angstrom")
print(f"band edges = -/+ {2*HOP:.1f} eV")
print(f"band-centre velocity = {velocity:.3e} m/s")
print("band centre: r, T, R, rho, density at left and right boundary atom")
for r in (WEAK, STRONG, SAME_PERCENT):
    psi = scattering_state(0.0, [r])
    T, rho = abs(psi[1])**2, (psi[0] - 1).real
    print(f"  {r:.2f}  {T:.4f}  {1-T:.4f}  {rho:+.4f}"
          f"  {abs(psi[0])**2:.4f}  {T:.4f}")
for r in (WEAK, STRONG):
    print(f"wave-packet transmission, r = {r:.2f}: {packet_T[r]:.4f}")
print(f"bound states, r = {STRONG}: {bound[0]:.3f}, {bound[1]:.3f} eV")
print(f"bound states outside band, r = {WEAK}: none")
print("bond length from inverse-square hopping law (rough):")
for r in (WEAK, STRONG, r_low, r_high):
    print(f"  r = {r:.3f}: {SPACING / np.sqrt(r):.2f} angstrom")
print(f"r giving R = {R_target}: {r_low:.3f} and {r_high:.3f}")
print(f"R for r = 1+{d}: {R_plus:.4e}; r = 1-{d}: {R_minus:.4e}")
print(f"conductance per chain, r = {WEAK}: {T0/quantum_R*1e6:.2f} microsiemens")
print(f"perfect chain: {1/quantum_R*1e6:.2f} microsiemens")
print(f"resistance quantum h/2e^2 = {quantum_R:.1f} ohm")
print(f"(1-T)/T, r = {WEAK}: {1/T0-1:.4f}")
print(f"boundary resistance x area, chains: {ra_chain:.3e} ohm cm^2")
print(f"grain length = {GRAIN_NM:.0f} nm; atoms = {atoms_in_grain}")
print(f"added resistivity, chains, phase memory lost: {add_chain:.3f} microohm cm")
print(f"rough room-temperature bulk copper resistivity: {BULK_RHO} microohm cm")
print(f"added/bulk, chains: {100*add_chain/BULK_RHO:.1f} percent")
print(f"NEGLECTED EFFECTS, r = {WEAK} unless stated")
print(f"temperature = {TEMPERATURE:.0f} K; kT = {kT:.4f} eV")
print(f"thermal change of T: {T_thermal-T0:.2e}")
print(f"T at 1 eV off centre: {solved_T(1.0, [WEAK]):.4f}")
print(f"T with {shift} eV site shifts: r={WEAK}: {shifted_T[WEAK]:.4f}; "
      f"r={STRONG}: {shifted_T[STRONG]:.4f}")
print(f"two boundaries, phase averaged T: {T0/(2-T0):.4f}")
print(f"two boundaries, {atoms_in_grain} atoms between: {pair_even:.4f}")
print(f"two boundaries, {atoms_in_grain+1} atoms between: {pair_odd:.4f}")
print(f"cubic crystal, open channels per atom: {open_fraction:.3f}")
print(f"cubic crystal, mean T per open channel: {T_per_atom/open_fraction:.3f}")
print(f"cubic boundary resistance x area, even filling: {ra_cubic:.2e} ohm cm^2")
print(f"cubic added resistivity, even filling: {add_cubic:.2f} microohm cm")
print(f"cubic/chain resistance ratio, even filling: {ra_cubic/ra_chain:.2f}")
print("finished without a failed check")
```

Printed output:

```
hopping t = 2.0 eV; spacing a = 2.5 angstrom
band edges = -/+ 4.0 eV
band-centre velocity = 1.519e+06 m/s
band centre: r, T, R, rho, density at left and right boundary atom
  0.80  0.9518  0.0482  +0.2195  1.4872  0.9518
  1.25  0.9518  0.0482  -0.2195  0.6092  0.9518
  1.20  0.9675  0.0325  -0.1803  0.6719  0.9675
wave-packet transmission, r = 0.80: 0.9518
wave-packet transmission, r = 1.25: 0.9518
bound states, r = 1.25: -4.100, 4.100 eV
bound states outside band, r = 0.8: none
bond length from inverse-square hopping law (rough):
  r = 0.800: 2.80 angstrom
  r = 1.250: 2.24 angstrom
  r = 0.577: 3.29 angstrom
  r = 1.732: 1.90 angstrom
r giving R = 0.25: 0.577 and 1.732
R for r = 1+0.02: 3.9204e-04; r = 1-0.02: 4.0804e-04
conductance per chain, r = 0.8: 73.75 microsiemens
perfect chain: 77.48 microsiemens
resistance quantum h/2e^2 = 12906.4 ohm
(1-T)/T, r = 0.8: 0.0506
boundary resistance x area, chains: 4.084e-13 ohm cm^2
grain length = 30 nm; atoms = 120
added resistivity, chains, phase memory lost: 0.136 microohm cm
rough room-temperature bulk copper resistivity: 1.7 microohm cm
added/bulk, chains: 8.0 percent
NEGLECTED EFFECTS, r = 0.8 unless stated
temperature = 378 K; kT = 0.0326 eV
thermal change of T: -1.00e-05
T at 1 eV off centre: 0.9488
T with 0.5 eV site shifts: r=0.8: 0.9348; r=1.25: 0.9615
two boundaries, phase averaged T: 0.9081
two boundaries, 120 atoms between: 0.8246
two boundaries, 121 atoms between: 1.0000
cubic crystal, open channels per atom: 0.630
cubic crystal, mean T per open channel: 0.907
cubic boundary resistance x area, even filling: 1.31e-12 ohm cm^2
cubic added resistivity, even filling: 0.44 microohm cm
cubic/chain resistance ratio, even filling: 3.21
finished without a failed check
```
